Surface grand potential as a linear function of oxygen chemical potential

Suppose that three slabs of an oxide MO differ in the oxygen on their outer faces, and that their energies are −266.0, −286.0 and −302.8 eV. The slab with most oxygen has the lowest energy. Ranking the surfaces by these numbers would make it the stable one in every atmosphere, including one so poor in oxygen that the oxide is about to decompose to metal. The ranking is meaningless because the slabs contain different numbers of atoms. The energy of the added oxygen must be charged at a price set by the gas. Without knowing how the surface energy depends on that price, one cannot turn a calculated energy into a statement about temperature and pressure.

The dependence is a straight line for each fixed structure. Its slope is minus the oxygen excess per area. Two points need care: what the excess is measured against, and what neglecting vibrations contributes.

**Quantities and conventions**

A slab of an oxide MxOy has two equal faces, each of area A, and contains N_M metal and N_O oxygen atoms. Its Gibbs energy is G_slab, and g is that of one formula unit of bulk oxide. The surface grand potential per area, γ, is the reversible work of making the two faces, divided by 2A. "Fixed structure" means fixed composition and one atomic arrangement, with vibrations about it allowed. The pressure dependence of the solid's Gibbs energy is neglected at first.

Define the oxygen excess of the slab, in atoms, and the excess per area:

n = N_O − (y/x)N_M,  Γ = n/(2A).  (1)

It compares the slab with bulk oxide containing the same number of metal atoms. A negative Γ means a surface deficient in oxygen.

The chemical potential of an oxygen atom is measured from half the ground-state energy of the molecule, E(O2), which includes the molecular zero-point energy:

μ_O = ½E(O2) + Δμ.  (2)

**First derivation: counting atoms in a closed box**

Put a large crystal of MxOy and a large volume of O2 gas in a box at temperature T and pressure p. Build the slab from these two supplies. All the metal must come from the crystal, so N_M/x formula units are used. They bring (y/x)N_M oxygen atoms. The slab needs N_O, and the difference n comes from the gas as n/2 molecules. If n is negative, |n|/2 molecules are released.

At constant T and p the reversible work other than expansion work is the change of the total Gibbs energy. The crystal loses (N_M/x)g. The gas loses (n/2)μ(O2), because the chemical potential of an ideal gas at fixed T and p does not depend on the number of molecules. Hence

2Aγ = G_slab − (N_M/x)g − (n/2)μ(O2).

Equilibrium of O2 ⇌ 2O gives μ(O2) = 2μ_O, so

γ = [G_slab − (N_M/x)g − nμ_O]/(2A).  (3)

The metal chemical potential never had to be introduced. If one starts instead from 2Aγ = G_slab − N_Mμ_M − N_Oμ_O, bulk equilibrium requires

xμ_M + yμ_O = g,  so  μ_M = (g − yμ_O)/x.  (4)

Substitution gives −N_Mμ_M = −(N_M/x)g + (y/x)N_Mμ_O. The last term combines with −N_Oμ_O to give −nμ_O, which is equation (3) again.

Now change the gas pressure at fixed T. The structure is fixed, so n is constant. G_slab and g are functions of T alone in the present approximation. Only the last term of (3) varies:

(∂γ/∂μ_O)_T = −n/(2A) = −Γ,  (∂²γ/∂μ_O²)_T = 0.  (5)

This is the linear law. The minus sign has a direct meaning: a surface that takes oxygen from the gas becomes cheaper when oxygen is more willing to leave the gas. A surface that gives oxygen back becomes dearer, and one with bulk composition does not respond.

Equation (5) did not require vibrations to be absent. At a given T they add a constant to G_slab and g and shift the line without tilting it. If they are dropped, G_slab and g become the static energies E_slab and e, and (3) becomes, with (2),

γ = γ0 − ΓΔμ,  γ0 = [E_slab − (N_M/x)e − ½nE(O2)]/(2A).  (6)

Here γ0 contains no temperature. One line then serves every pair (T, p), and that is what the neglect of vibrations gains.

Adding a bulk layer to the slab adds some number k of formula units. Then N_M grows by kx, N_O by ky, and E_slab by ke once the two faces no longer influence each other. The excess changes by ky − (y/x)kx = 0 and the energy difference by ke − ke = 0. Thus γ is a property of the faces and not of the thickness.

**Second derivation: a sum over surface compositions**

Now let the surface exchange oxygen with its surroundings. Label the possible structures by s, each with oxygen number N_s and free energy F_s(T), which includes its vibrations. Keep N_M the same for all of them. This fixes the thickness; otherwise whole bulk layers could be added at no cost, and the sum over thicknesses would not converge. With pV terms of the solid neglected, the grand potential of the slab is

2Aγ = −kT ln Z,  Z = Σ_s exp(−W_s/kT),  (7)

W_s = F_s − N_Mμ_M − N_sμ_O.  (8)

The two chemical potentials are not independent. Differentiating (4) at fixed T gives x dμ_M + y dμ_O = 0, so dμ_M/dμ_O = −y/x. Therefore

dW_s/dμ_O = (y/x)N_M − N_s = −n_s,  (9)

where n_s is the excess (1) of structure s. The excess thus appears here because the metal price falls as the oxygen price rises.

Let P_s = exp(−W_s/kT)/Z be the probability of structure s. Differentiating (7),

2A dγ/dμ_O = −(kT/Z) Σ_s (n_s/kT) exp(−W_s/kT) = −Σ_s P_s n_s = −⟨n⟩.  (10)

For the second derivative we need the change of P_s. Since ln P_s = −W_s/kT − ln Z, and by the same steps d ln Z/dμ_O = ⟨n⟩/kT,

dP_s/dμ_O = P_s(n_s − ⟨n⟩)/kT.

Inserting this in the derivative of (10),

2A d²γ/dμ_O² = −Σ_s P_s n_s(n_s − ⟨n⟩)/kT = −(⟨n²⟩ − ⟨n⟩²)/kT.  (11)

A fixed structure means that the sum has one term. Then ⟨n⟩ = n, the variance is zero, and (10) and (11) reduce to (5). With one term, (7) reads 2Aγ = F − N_Mμ_M − N_Oμ_O, which is (3) when G and F of the solid are not distinguished. The line is thus the case of zero composition fluctuation. When the composition does fluctuate, γ curves downward, and (11) says by how much.

**What each derivation assumes**

Both take bulk oxide as the supply of metal, and assume that the slab is thick enough for its faces to be independent, and that the solid's response to pressure is negligible. Neither needs harmonic vibrations. They differ in the rest.

The closed-box argument uses reversible work and an inventory of atoms. It does not ask how the structure is populated. The structure may be metastable, and its line may be continued into conditions where another surface is more stable. Its limitation is that constancy of n is put in by hand; it does not say when this is reasonable.

The ensemble argument assumes that oxygen exchange samples all the listed structures with Boltzmann weights. That is a stronger demand, which a surface with slow exchange kinetics may not meet. In return the constancy of n becomes a statement about a variance, and the error of the straight line can be calculated.

The shared neglect of pressure can be removed in the first derivation. Since ∂G/∂p is a volume, raising p at fixed T adds v_ex dp to dγ, where v_ex = [V_slab − (N_M/x)v]/(2A) and v is the bulk volume per formula unit. For an ideal gas dμ(O2) = (kT/p)dp, so dμ_O = ½(kT/p)dp and

(∂γ/∂μ_O)_T = −Γ + 2p v_ex/(kT).

The factor kT/p is the gas volume per molecule. The correction is small when this volume is large compared with |2v_ex/Γ|, a volume of atomic size for an ordinary nonstoichiometric face. It matters in gas compressed towards the density of a solid, where the ideal-gas law fails as well.

**From chemical potential to pressure**

Integrating dμ_O = ½(kT/p)dp at fixed T gives

Δμ(T,p) = Δμ(T,p0) + ½kT ln(p/p0).  (12)

The half is there because one molecule supplies two atoms. The reference value follows from the partition function qᴺ/N! of N independent molecules. With Stirling's formula, μ(O2) − E(O2) = −kT ln(q/N). Using V/N = kT/p and the factors for translation, spin triplet, classical rotation and vibration,

Δμ(T,p) = −½kT ln{(2πmkT/h²)^(3/2) (kT/p) · 3 · [kT/(2B)] / [1 − exp(−ħω/kT)]}.  (13)

Here m is the molecular mass, B the rotational constant in energy units and ħω the vibrational quantum. The 2 beside B is the symmetry number of a molecule with two equal atoms.

**Three faces of a model oxide**

Take MO with the CsCl structure, so x = y = 1. Each M has eight O neighbours; M–M and O–O neighbours lie one lattice constant apart. The bond energies are −1.3 eV for M–O, 0.1 eV for M–M and 0.2 eV for O–O. Per formula unit there are eight, three and three such bonds:

e = 8(−1.3) + 3(0.1) + 3(0.2) = −9.5 eV.

These are round model parameters. There is no relaxation and no long-range electrostatic energy, so the values describe no real material.

The (001) slab has eight M layers in a 2×2 cell, hence N_M = 32. With a lattice constant of 3.0 Å the total area of both faces is 2A = 2 × 4 × 9.0 = 72 Å². The outer oxygen layer has coverage 0, ½ (a checkerboard) or 1, giving N_O = 28, 32 or 36. The slab energies are those quoted at the beginning. With ½E(O2) = −3.0 eV, equation (6) gives:

Coverage 0: n = −4, Γ = −4/72 = −0.0556 Å⁻²,
γ0 = [−266.0 + 304.0 − 12.0]/72 = 0.361 eV/Å² (5.79 J/m²).

Coverage ½: n = 0, Γ = 0,
γ0 = [−286.0 + 304.0]/72 = 0.250 eV/Å² (4.01 J/m²).

Coverage 1: n = 4, Γ = 0.0556 Å⁻²,
γ0 = [−302.8 + 304.0 + 12.0]/72 = 0.183 eV/Å² (2.94 J/m²).

The 304.0 eV is −32e. The 12.0 eV is four oxygen atoms at 3.0 eV each, with opposite signs for oxygen released and oxygen taken up.

Two lines a and b cross where γ0a − ΓaΔμ = γ0b − ΓbΔμ, so

Δμ* = (γ0a − γ0b)/(Γa − Γb).  (14)

For coverages 0 and ½ this is (0.3611 − 0.2500)/(−0.05556) = −2.0 eV; for ½ and 1 it is (0.2500 − 0.1833)/(−0.05556) = −1.2 eV. Around a crossing γa − γb = −(Γa − Γb)(Δμ − Δμ*). If a is the lower line below Δμ*, then Γa < Γb. The stable surface therefore gains oxygen at each crossing as Δμ rises, and the lowest lines form a concave broken line.

At 1000 K and 1 bar, (13) gives Δμ = −1.098 eV. The fully covered face is then the most stable of the three. Solving (12) for the pressure at the crossing Δμ* = −1.2 eV gives 0.094 bar. The other crossing, at −2.0 eV, needs 8.1 × 10⁻¹⁰ bar at the same temperature.

The range of Δμ is limited. Bulk metal precipitates if μ_M exceeds its energy per atom, e_M = −4.0 eV. With μ_M = e − μ_O, the condition μ_M ≤ e_M becomes

Δμ ≥ e − e_M − ½E(O2) = −9.5 + 4.0 + 3.0 = −2.5 eV.

The right side is the formation energy Δh_f per formula unit, in the static approximation. As the oxygen-rich end we take Δμ = 0, where μ_O equals half the ground-state energy of an isolated molecule. This is a conventional bound, not a reachable gas state: at 1000 K equation (12) would put it near 10¹¹ bar, far beyond the ideal-gas range. At the metal-rich end the three values of γ are 0.222, 0.250 and 0.322 eV/Å² in order of coverage, so the face with least oxygen wins there, contrary to the ranking by total energy.

**The excess depends on the reservoir**

For oxygen adsorbed on a metal, the metal atoms come from bulk metal. This is the case y = 0 in (1): Γ = N_O/(2A), and every oxygen atom counts.

Using that reference for an oxide slab changes the result. For MO, replacing μ_M = e − μ_O by e_M gives

γ_metal − γ = N_M(e − μ_O − e_M)/(2A) = N_M(Δh_f − Δμ)/(2A).

The two agree at Δμ = Δh_f, where metal and oxide coexist. Elsewhere the difference grows with N_M, hence with thickness. It is the energy of forming the oxide itself. At Δμ = 0 it amounts to 32(−2.5)/72 = −1.1 eV/Å², several times any of the surface energies.

**When vibrations are kept**

Let s be the entropy of a bulk formula unit and s_ex = [S_slab − (N_M/x)s]/(2A) the excess entropy per area. Differentiating (3) with dG_slab = −S_slab dT and dg = −s dT gives

dγ = −s_ex dT − Γdμ_O.  (15)

On an isotherm the first term vanishes and (5) is recovered. On an isobar the gas obeys dμ_O = −s_O dT, with s_O its entropy per atom, so dT = −dμ_O/s_O and

(dγ/dμ_O)_p = −Γ + s_ex/s_O.  (16)

The model solid has a spring on every bond. Its vibrational quanta follow from diagonalizing the dynamical matrix on a mesh equivalent to 6×6 in-plane wave vectors of the 1×1 cell. A denser mesh raises s_ex by about 0.0001 meV/(K Å²), so further digits in the numerical output are not converged. At 1000 K and 1 bar, s_O = 1.260 meV/K. For full coverage s_ex = 0.0293 meV/(K Å²), and

−0.05556 + 0.0293/1.260 = −0.0323 Å⁻².

The isobaric slope is thus about 42% smaller in magnitude than Γ. For half coverage it is 0.010 Å⁻² instead of zero. Equation (16) was tested against finite differences of γ along the isobar for all three faces. Reading the excess from the slope of a heating curve would give a wrong composition here.

The values of γ are less affected. At Δμ = −1.098 eV the static value for full coverage is 0.183 + 0.0556 × 1.098 = 0.244 eV/Å². Vibrations lower it by 0.015 eV/Å² at 1000 K, or 6% of the static value. They move the upper crossing from −1.200 to −1.224 eV and its pressure from 0.094 to about 0.05 bar. The lower crossing moves to −2.136 eV, and its pressure falls by a factor of about 24. A small change of energy becomes a large change of pressure because (12) is logarithmic.

The bare face behaves differently from the other two: its vibrational shift is about −0.009 eV/Å² at 500 K but −0.006 at 1000 K, and its s_ex at 1000 K is negative. Part of this follows from counting modes. The slab has 3(32 + 28) = 180 modes, while 32 bulk formula units have 192. In the classical limit each mode has heat capacity k, so T ds_ex/dT tends to 3kΓ, which is negative for this face. Its excess entropy therefore falls on heating in that limit, and by (15) the falling entropy bends the shift upward.

**When the composition fluctuates**

Let each site of the outer layer be filled or empty, in a 4×4 cell of one face with static energies. For all 65536 occupations, a test on a grid of Δμ between −2.5 and 0 eV found the lowest grand potential to coincide with the lowest of the three lines. No other arrangement in this cell undercuts them, but at each crossing many tie with them. At Δμ = −1.2 eV, removing any set of non-neighbouring atoms from the full layer costs nothing, and 743 arrangements with 8 to 16 atoms share the lowest value. The same number tie at −2.0 eV. This degeneracy comes from the model's nearest-neighbour repulsion.

At 1000 K the sum (7) rounds the corners, mostly through these tied arrangements: kT ln 743/(16 × 9.0 Å²) is 4.0 meV/Å². At Δμ = −1.2 eV the mean coverage is 0.755, and γ lies 4.1 meV/Å² below the broken line. The slope there is −(0.755 − 0.500)/9.0 = −0.028 Å⁻², between those of the two lines that meet. Slope and curvature were tested against the mean and variance in (10) and (11).

Midway between the crossings, at −1.6 eV, the coverage is 0.50 and the lowering is 0.53 meV/Å². Much of this belongs to the small cell. Two equivalent checkerboards contribute kT ln 2 per cell, or 0.086 × 0.693/(16 × 9.0) eV/Å² = 0.41 meV/Å², which vanishes per area as the cell grows. In this model the straight line is therefore a good description only well inside a stability range, and poorest near a crossing. At 1000 K the checkerboard of a large cell loses its order near Δμ = −1.36 eV, before the crossing, and at 1 bar the coverage is 0.86 rather than 1. The broad rounding is not general. Where two structures meet in a first-order transition, as when the O–O energy within the layer is attractive and the temperature lies below the critical one, the composition jumps and the corner stays sharp as the cell grows. The remaining values are in the numerical output.

Calculated quantities

```
lattice constant 3.0 A, 1x1 cell area 9.0 A^2
bond energies MO, MM, OO: -1.3 0.1 0.2 eV
springs near, next: 5.0, 2.0 eV/A^2
masses M, O: 50.0, 16.0 u
half O2 energy -3.0 eV, metal energy -4.0 eV per atom
O2 bond length 1.2 A, quantum 0.2 eV
bulk MO energy -9.500 eV per formula unit
formation energy -2.500 eV per formula unit
2x2 slabs with 8 M layers, both faces equal:
coverage 0.0: N_M 32, N_O 28, E -266.000 eV
  excess Gamma -0.05556 per A^2
  static gamma0 0.36111 eV/A^2 = 5.786 J/m^2
  static gamma at metal-rich limit 0.22222 eV/A^2
  vibrational shift 500 K -0.00864, 1000 K -0.00589 eV/A^2
  excess entropy at 1000 K -9.450 1e-6 eV/K/A^2
  slope along 1 bar at 1000 K 0.04806 per A^2
coverage 0.5: N_M 32, N_O 32, E -286.000 eV
  excess Gamma 0.00000 per A^2
  static gamma0 0.25000 eV/A^2 = 4.005 J/m^2
  static gamma at metal-rich limit 0.25000 eV/A^2
  vibrational shift 500 K -0.00713, 1000 K -0.01344 eV/A^2
  excess entropy at 1000 K 12.894 1e-6 eV/K/A^2
  slope along 1 bar at 1000 K 0.01023 per A^2
coverage 1.0: N_M 32, N_O 36, E -302.800 eV
  excess Gamma 0.05556 per A^2
  static gamma0 0.18333 eV/A^2 = 2.937 J/m^2
  static gamma at metal-rich limit 0.32222 eV/A^2
  vibrational shift 500 K -0.00235, 1000 K -0.01480 eV/A^2
  excess entropy at 1000 K 29.256 1e-6 eV/K/A^2
  slope along 1 bar at 1000 K -0.03233 per A^2
gas entropy per O at 1000 K, 1 bar 1.2599 meV/K
dmu at 500 K, 1 bar: -0.4948 eV
dmu at 1000 K, 1 bar: -1.0982 eV
crossing 0.0 to 0.5: static dmu -2.0000 eV
  pressure at 1000 K 8.135e-10 bar
  with vibrations at 1000 K: dmu -2.1360 eV
  pressure at 1000 K 3.460e-11 bar
crossing 0.5 to 1.0: static dmu -1.2000 eV
  pressure at 1000 K 9.418e-02 bar
  with vibrations at 1000 K: dmu -1.2244 eV
  pressure at 1000 K 5.351e-02 bar
fluctuating outer layer, 4x4 cell, 1000 K, static energies:
dmu -2.0 eV: coverage 0.2446, drop 4.078 meV/A^2
dmu -1.6 eV: coverage 0.5000, drop 0.532 meV/A^2
dmu -1.2 eV: coverage 0.7554, drop 4.078 meV/A^2
dmu -1.0 eV: coverage 0.9306, drop 0.783 meV/A^2
```
